# Franz-Keldysh absorption below a direct gap in a uniform field

A model semiconductor with a gap of 1.42 eV and masses in the range of GaAs absorbs nothing at a photon energy 100 meV below the gap. In a uniform field of 0.10 MV/cm, with electron-hole attraction left out, its heavy-hole band gives an absorption coefficient of 0.86 cm⁻¹ at that photon energy. Doubling the field raises this to 21 cm⁻¹, and halving it leaves 0.0024 cm⁻¹. A factor of two in field thus changes the absorption by a factor of 25 in one direction and 360 in the other, which no fixed power of the field can do. The cause is tunnelling: the field lets the electron and hole separate, and the photon need not supply the whole gap.

## Absorption and the pair wave function

Take one valence and one conduction band, parabolic and isotropic, with an allowed direct transition. The valence band is full, the conduction band is empty, and the momentum matrix element \(p_{cv}\) is independent of wave vector. Spin is counted by a factor 2. Electron-hole attraction is omitted at first and restored below.

Let the light have vector potential \(A_0\cos\omega t\). The absorbing half of the perturbation \((e/m_0)\mathbf A\cdot\mathbf p\) has amplitude \(eA_0p_{cv}/2m_0\). A pair state is a superposition of vertical transitions with coefficients \(\tilde\phi_{\mathbf k}\), because the photon momentum is negligible. Its envelope in the separation \(\mathbf r\) is \(\phi(\mathbf r)=V^{-1/2}\sum_{\mathbf k}\tilde\phi_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}\). The transition amplitude contains \(\sum_{\mathbf k}\tilde\phi_{\mathbf k}=V^{1/2}\phi(0)\): light creates the two particles at zero separation. The golden rule gives the rate per volume

\[
W=\frac{2\pi}{\hbar}\frac{e^2A_0^2}{4m_0^2}|p_{cv}|^2J,\qquad
J=2\sum_\phi|\phi(0)|^2\,\delta(E_g+E_\phi-\hbar\omega). \tag{1}
\]

The intensity in a medium of index \(n\) is \(I=\tfrac12nc\varepsilon_0\omega^2A_0^2\). Hence \(\alpha=\hbar\omega W/I\) is

\[
\alpha=CJ,\qquad C=\frac{\pi e^2|p_{cv}|^2}{nc\varepsilon_0m_0^2\omega}. \tag{2}
\]

The static field enters through \(J\). Orient \(z\) so that the field lowers the pair energy as \(z=z_e-z_h\) grows. With reduced mass \(\mu\),

\[
\left[-\frac{\hbar^2}{2\mu}\nabla^2-eFz\right]\phi=E\phi . \tag{3}
\]

Define the detuning \(\Delta=E_g-\hbar\omega\), positive below the gap. Equation (1) selects \(E=-\Delta\).

## Exact density for independent carriers

Equation (3) separates into a transverse plane wave of energy \(E_\perp=\hbar^2k_\perp^2/2\mu\) and a function \(\chi(z)\) of energy \(E_z=E-E_\perp\). Put \(z=lu\) and choose \(l\) so that the kinetic scale \(\hbar^2/2\mu l^2\) equals the potential scale \(eFl\). Then

\[
l^3=\frac{\hbar^2}{2\mu eF},\qquad
\hbar\theta=eFl=\left(\frac{e^2F^2\hbar^2}{2\mu}\right)^{1/3}. \tag{4}
\]

With \(s=-(u+E_z/\hbar\theta)\), the equation for \(\chi\) becomes \(d^2\chi/ds^2=s\chi\). The solution that decays in the forbidden region \(s\to\infty\) is the Airy function

\[
\mathrm{Ai}(s)=\frac1{2\pi}\int_{-\infty}^{\infty}dq\,e^{i(q^3/3+qs)}. \tag{5}
\]

To normalize it, insert (5) twice in \(\int ds\,\mathrm{Ai}(s+a)\mathrm{Ai}(s+b)\). The \(s\) integral gives \(2\pi\delta(q+q')\), the cubic phases cancel, and the remaining integral is \(\delta(a-b)\). For \(\chi=N\,\mathrm{Ai}(s)\), changing from \(z\) to \(u\) gives a factor \(l\), and changing the delta function to energy gives a factor \(\hbar\theta\). Thus \(N^2l\hbar\theta=1\), and

\[
|\chi(0)|^2=\frac{\mathrm{Ai}^2(-E_z/\hbar\theta)}{l\hbar\theta}. \tag{6}
\]

The transverse states per area are \(d^2k_\perp/(2\pi)^2=(\mu/2\pi\hbar^2)\,dE_\perp\). Since \(E_\perp=-\Delta-E_z\) must not be negative, \(E_z\) runs up to \(-\Delta\):

\[
J=2\,\frac{\mu}{2\pi\hbar^2}\int_{-\infty}^{-\Delta}dE_z
\frac{\mathrm{Ai}^2(-E_z/\hbar\theta)}{l\hbar\theta}
=\frac{\mu}{\pi\hbar^2l}\int_\eta^\infty\mathrm{Ai}^2(s)\,ds,
\quad \eta=\frac{\Delta}{\hbar\theta}. \tag{7}
\]

The Airy equation gives
\[
\frac{d}{ds}(\mathrm{Ai}'^2-s\,\mathrm{Ai}^2)
=2s\,\mathrm{Ai}\,\mathrm{Ai}'-\mathrm{Ai}^2-2s\,\mathrm{Ai}\,\mathrm{Ai}'=-\mathrm{Ai}^2 .
\]
The integral therefore closes. Equation (4) also gives \(\mu/\hbar^2=1/(2l^2\hbar\theta)\), so

\[
J=\frac{B(\eta)}{2\pi l^3\hbar\theta},\qquad
B(\eta)=\mathrm{Ai}'^2(\eta)-\eta\,\mathrm{Ai}^2(\eta). \tag{8}
\]

This holds on both sides of the gap. Far above it, put \(\eta=-x\). The stationary points \(q=\pm\sqrt x\) of (5) give
\[
\mathrm{Ai}(-x)\simeq\frac{\sin\varphi}{\sqrt\pi\,x^{1/4}},\quad
\mathrm{Ai}'(-x)\simeq-\frac{x^{1/4}\cos\varphi}{\sqrt\pi},\quad
\varphi=\tfrac23x^{3/2}+\tfrac\pi4 .
\]
The squares add to \(B\simeq\sqrt x/\pi\). Because \(l^2\hbar\theta=\hbar^2/2\mu\), the field cancels:

\[
J\to\frac1{2\pi^2}\left(\frac{2\mu}{\hbar^2}\right)^{3/2}\sqrt{\hbar\omega-E_g}. \tag{9}
\]

This is the usual zero-field edge.

## The tail and its prefactor

For large positive \(s\), move the contour in (5) to \(q=i\sqrt s+p\). The exponent becomes \(-\tfrac23s^{3/2}-\sqrt s\,p^2+ip^3/3\). The Gaussian integral over \(p\) gives the leading form \(\mathrm{Ai}\simeq P/(2\sqrt\pi)\), with \(P=s^{-1/4}e^{-2s^{3/2}/3}\).

The next term follows from the differential equation. Two differentiations give \(P''=[s+5/(16s^2)]P\). Writing \(\mathrm{Ai}=Pg/(2\sqrt\pi)\) leaves

\[
g''-2\left(\sqrt s+\frac1{4s}\right)g'+\frac5{16s^2}g=0. \tag{10}
\]

At leading order \(g'=5/(32s^{5/2})\), so \(g=1-\tfrac5{48}s^{-3/2}+\dots\), and

\[
\mathrm{Ai}^2(s)=\frac{e^{-4s^{3/2}/3}}{4\pi\sqrt s}
\left(1-\frac5{24}s^{-3/2}+\dots\right). \tag{11}
\]

Now try \(B=e^{-4\eta^{3/2}/3}(1+b\eta^{-3/2})/(8\pi\eta)\). Differentiating the exponential gives \(2\sqrt\eta\), and differentiating \(1/\eta\) adds \(1/\eta\) inside the bracket:

\[
-B'=\frac{e^{-4\eta^{3/2}/3}}{4\pi\sqrt\eta}
\left[1+\left(b+\tfrac12\right)\eta^{-3/2}+\dots\right]. \tag{12}
\]

Since \(-B'=\mathrm{Ai}^2\), comparison with (11) gives \(b=-\tfrac5{24}-\tfrac12=-\tfrac{17}{24}\). The tail is

\[
B(\eta)=\frac1{8\pi\eta}\exp\left[-\frac43\left(\frac{\Delta}{\hbar\theta}\right)^{3/2}\right]
\left(1-\frac{17}{24}\eta^{-3/2}+\dots\right),\quad\eta\gg1. \tag{13}
\]

The exponential is thus the leading factor, multiplied by an algebraic prefactor. It is not a simple exponential in detuning. From (8) and (13),

\[
-\frac{d\ln J}{d\Delta}=\frac{\mathrm{Ai}^2(\eta)}{\hbar\theta\,B(\eta)}
\simeq\frac{2\sqrt\eta+1/\eta}{\hbar\theta}, \tag{14}
\]

so the logarithmic slope steepens away from the gap.

The exponent is a tunnelling action. At \(E=-\Delta\), with no transverse energy, the pair is forbidden between \(z=0\) and \(z_t=\Delta/eF\). Its decay constant is \(\kappa=\sqrt{2\mu(\Delta-eFz)}/\hbar\). The probability contains twice the integral of \(\kappa\):

\[
2\int_0^{z_t}\kappa\,dz=\frac{4\sqrt{2\mu}\,\Delta^{3/2}}{3\hbar eF}
=\frac43\eta^{3/2}. \tag{15}
\]

A transverse energy raises the barrier, and summing over it supplies part of the prefactor. Inserting (4) and (13) in (8) shows the field dependence:

\[
J\simeq\frac{\mu eF}{8\pi^2\hbar^2\Delta}
\exp\left(-\frac{4\sqrt{2\mu}\,\Delta^{3/2}}{3\hbar eF}\right). \tag{16}
\]

At fixed positive \(\Delta\) this vanishes faster than any power of \(F\) as \(F\to0\). An expansion in powers of the field therefore misses the tail.

## The numbers at 0.10 MV/cm

The rough inputs are an electron mass of \(0.067m_0\) and a heavy-hole mass of \(0.50m_0\), so \(\mu=0.0591m_0\). Equation (4) gives \(\hbar\theta=40.1\) meV. The force is \(eF=0.010\) eV/nm, hence \(l=0.0401/0.010=4.01\) nm.

At \(\Delta=100\) meV, \(\eta=100/40.1=2.494\) and the exponent is \(\tfrac43(2.494)^{3/2}=5.251\). The leading tail is

\[
B\simeq\frac{e^{-5.251}}{8\pi(2.494)}
=\frac{5.24\times10^{-3}}{62.7}=8.37\times10^{-5}.
\]

The Airy functions give \(7.24\times10^{-5}\), so the leading tail is 16% above the full model value. Equation (8) then gives

\[
J=\frac{7.24\times10^{-5}}{2\pi(4.01)^3(0.0401)}
=4.46\times10^{-6}\ \mathrm{eV^{-1}\,nm^{-3}}.
\]

For the optical strength take \(|p_{cv}|^2=m_0E_P/6\), the heavy-hole value averaged over polarization, with Kane energy \(E_P=25\) eV. With \(n=3.6\) and \(\hbar\omega=1.32\) eV, equation (2) gives \(\alpha=0.86\) cm⁻¹. At zero field, 100 meV above the gap, the same band absorbs \(5.2\times10^3\) cm⁻¹.

With the field held at 0.10 MV/cm, the absorption is 41 cm⁻¹ at 50 meV below the gap and 0.0078 cm⁻¹ at 150 meV. The local decay scale of \(J\) in detuning, the inverse of the exact slope in (14), shrinks from 14.5 meV at 50 meV to 11.5 meV at 100 meV and 9.8 meV at 150 meV. The leading tail exceeds the full result by 38%, 16% and 9% at these points, as expected for an expansion in \(\eta^{-3/2}\).

The opening ratios follow from (16) at fixed detuning. Halving the field doubles the exponent and halves the prefactor, so the predicted reduction is \(2e^{5.251}=381\). The full formula gives 357. Doubling the field predicts a gain of \(2e^{5.251/2}=27.6\), against 24.9 from the full formula.

## Electron-hole attraction

The attraction adds \(-e^2/(4\pi\varepsilon_0\varepsilon r)\) to (3). In units of \(l\) and \(\hbar\theta\),

\[
\left(-\nabla^2-z-\frac cr\right)\psi=-\eta\psi,\qquad
c=\frac{e^2}{4\pi\varepsilon_0\varepsilon\,l\,\hbar\theta}. \tag{17}
\]

For \(\varepsilon=12.9\) the example has \(c=0.694\), which is not small. Use parabolic coordinates \(\xi=r+z\) and \(v=r-z\). States that vary around the field axis vanish at the origin, so only axially symmetric ones matter. For these
\[
\nabla^2=\frac4{\xi+v}\left(\partial_\xi\xi\partial_\xi+\partial_vv\partial_v\right).
\]
Multiplying (17) by \(-(\xi+v)/4\) and setting \(\psi=X(\xi)Y(v)\) gives

\[
(\xi X')'+\left(\frac{\xi^2}8-\frac{\eta\xi}4+Z_1\right)X=0,\quad
(vY')'+\left(-\frac{v^2}8-\frac{\eta v}4+Z_2\right)Y=0, \tag{18}
\]

with \(Z_1+Z_2=c/2\). The uphill function \(Y\) is bound, so \(Z_2\) is discrete; the downhill function \(X\) escapes.

Set \(X(0)=1\), \(\int Y^2dv=1\) and \(X=g/\sqrt\xi\). Far downhill \(g\to Ak^{-1/2}\sin(\int k\,d\xi+\text{const})\), where \(k\) is the local wave number. Each running half of this wave carries flux \(4\pi\,\mathrm{Im}(g^*g')=\pi A^2\). A state normalized in energy carries \(1/2\pi\), since its density is \(1/(2\pi)\) divided by its velocity. The density at the origin for one spin is therefore

\[
\rho=\sum_j\frac{Y_j(0)^2}{2\pi^2A_j^2}. \tag{19}
\]

For large \(\eta\) the lowest uphill state dominates. Near the origin the quadratic terms in (18) are small. Then \(Y=\eta^{1/4}e^{-\sqrt\eta v/2}\), \(Z_2=\sqrt\eta/2\), and

\[
X=e^{-x/2}M(1-\nu,1,x),\qquad x=\sqrt\eta\,\xi,\quad
\nu=\frac c{2\sqrt\eta}, \tag{20}
\]

where \(M\) is the confluent hypergeometric function. For \(x\gg1\), \(X\simeq e^{x/2}x^{-\nu}/\Gamma(1-\nu)\).

This must join the barrier solution \(g=A(2\sqrt\kappa)^{-1}\exp(-\int_\xi^{2\eta}\kappa\,d\xi')\), with \(\kappa^2\simeq\eta/4-\xi/8-Z_1/\xi\). The two forms overlap for \(1/\sqrt\eta\ll\xi\ll\eta^{1/4}\), where the next term in the exponent, \(\xi^2/(16\sqrt\eta)\), is small. Expanding there in \(Z_1\) and in \(\xi/\eta\) gives

\[
\int_\xi^{2\eta}\kappa\,d\xi'\simeq\frac23\eta^{3/2}-\frac{\sqrt\eta\,\xi}2
+\left(\frac12-\nu\right)\ln\frac{8\eta}\xi. \tag{21}
\]

With \(2\sqrt\kappa\simeq\sqrt2\,\eta^{1/4}\), all powers of \(\xi\) cancel in the match:

\[
A^2=16\eta^{3/2}e^{4\eta^{3/2}/3}
\frac{(8\eta^{3/2})^{-2\nu}}{\Gamma(1-\nu)^2}. \tag{22}
\]

Inserting this and \(Y(0)^2=\sqrt\eta\) in (19) gives \(e^{-4\eta^{3/2}/3}/(32\pi^2\eta)\) times

\[
S=(8\eta^{3/2})^{c/\sqrt\eta}\,
\Gamma\left(1-\frac c{2\sqrt\eta}\right)^2. \tag{23}
\]

At \(c=0\), doubling for spin recovers the leading tail of (8). At fixed \(c\), \(S\to1\) as \(\eta\to\infty\), because \(\ln\eta/\sqrt\eta\to0\). The attraction leaves the asymptotic exponential intact, but the approach is slow. Formula (23) requires \(\nu<1\); its divergence at \(\nu=1\) marks the zero-field exciton at energy \(-c^2/4\).

For the example at 100 meV, (23) gives \((31.5)^{0.439}\,\Gamma(0.780)^2\simeq6.4\). Solving (18) numerically, with a Laguerre expansion uphill and direct integration downhill, and summing (19) over 14 channels gives 5.9. At 50 and 150 meV the numerical factors are 6.6 and 5.3. The heavy-hole absorption at 100 meV thus rises from 0.86 to about 5 cm⁻¹ in this model. The static permittivity used here assumes that the lattice screens the attraction fully. That is uncertain at a detuning above the phonon energy, and weaker screening raises the factor: with a high-frequency permittivity of about 10.9 it is 8.3 instead of 5.9 at 100 meV, a shift of about 40%.

## The model beside a GaAs modulator

The inputs are model values chosen near those of GaAs at room temperature, and the field is a quarter of a rough breakdown field of 0.4 MV/cm. Attraction is the largest correction computed here. The light-hole band is also important: for a mass of \(0.08m_0\) and equal matrix elements, it absorbs 1.84 times as much as the heavy-hole band at 100 meV, before attraction. Its smaller reduced mass makes tunnelling easier.

Polarization redistributes these contributions. If hole states are quantized along the field, the heavy-hole orbital is \((X\pm iY)/\sqrt2\). Its strength relative to the polarization average is 1.5 for light polarized across the field and zero along it. The light-hole weights are 0.5 and 2. Without attraction, the two bands together give \(1.5+0.5(1.84)=2.4\) times the averaged heavy-hole value across the field, and \(2(1.84)=3.7\) times along it. These ratios do not carry over to the absorption with attraction, which enhances the heavy-hole part more because its larger reduced mass gives a larger \(\nu\). The factors are 5.9 and 3.6, so the ratios become about 2.1 across the field and 2.3 along it. Mixing of the valence bands by the field is left out and would alter these weights.

Other band-structure corrections are smaller at this point. Heavy-hole masses of 0.35 and \(0.90m_0\), a rough range for different directions, each taken as an isotropic mass, change the heavy-hole absorption by +8% and −8%. A symmetric two-band relation, only a rough guide for a heavy hole, replaces \(\Delta-eFz\) in (15) by \(D(1-D/2E_g)\), with \(D=\Delta-eFz\). The exponent falls from 5.251 to 5.195, which raises the tunnelling factor by 6%. This understates the effect, because the electron carries most of the kinetic energy: a two-band electron paired with a parabolic heavy hole gives about 9%. Carried across the whole gap, the symmetric integral is 234 with the heavy-hole reduced mass and 184 with the light-hole one, which governs interband tunnelling. Zener tunnelling is therefore negligible in this model.

Temperature matters more. Absorbing a 36 meV phonon reduces the detuning to 64 meV, where \(J\) is 18 times larger. Multiplying by the thermal occupation 0.33 and a rough coupling of 0.07 gives 0.4 of the direct absorption. This is an estimate of order only, but it suggests that phonons cannot be dismissed. A zero-field band tail starting from \(10^4\) cm⁻¹ and falling by \(e\) every 8 meV, both rough values, adds 0.04 cm⁻¹.

The field must also be nearly uniform over the tunnelling length, \(\Delta/eF=10\) nm here, and for some distance beyond it, since reflection where the field ends would alter the pair density at zero separation. For a modulator in this regime, (8) gives the independent-carrier scale and its steep dependence on field. The attraction softens that dependence somewhat: at fixed detuning \(\nu\) does not change with field, and (23) varies as \(F^{-2\nu}\). For the heavy-hole band at 100 meV, the opening factors of 25 and 360 become about 18 and 260. A prediction of the absorption itself needs at least the attraction and both hole bands.
